# Saturation of the Electron Density in Silicon-Doped GaAs

## 1. Definitions and conventions

All densities are numbers per volume. The formulas hold in SI units; numerical densities are given in $\mathrm{cm^{-3}}$.

- $S$: total density of silicon on lattice sites.
- $D$: density of silicon on gallium sites, each a donor of charge $+e$.
- $A$: density of silicon on arsenic sites, each an acceptor of charge $-e$.
- $n$, $p$: electron and hole densities **at the anneal temperature** $T$.
- $n_i$: intrinsic density at $T$.
- $n_0$: the electron density at which the two site populations are equal.
- $x=n/n_0$ and $s=S/n_0$.

The site law is

$$\frac{A}{D}=\left(\frac{n}{n_0}\right)^2=x^2. \tag{1}$$

The basic model takes $T$ and the arsenic activity as fixed, the silicon as dilute and fully ionised, the electrons as nondegenerate, and the crystal as locally neutral. It contains no complexes and no Coulomb interaction between electrons and individual ions. The site populations reach equilibrium during the anneal and are frozen on cooling.

Two densities must be kept apart. The law contains $n$ during the anneal, whereas a measurement after cooling gives the net doping $D-A$. They coincide when holes are negligible during the anneal. Then $n$ rises with $S$ and saturates at $n_0$. With holes included, $n$ still tends to $n_0$, but the net doping tends to $n_0-n_i^2/n_0$.

## 2. Origin of the site law

Let $N$ be the density of sites on either sublattice, $N_c$ the effective density of states of the conduction band, and $g$ the free energy needed to move one silicon atom from a gallium to an arsenic site. Electrons are counted from the conduction band edge. The exchange of host atoms that accompanies the move is included in $g$; it is constant because $T$ and the arsenic activity are fixed.

Without holes, the part of the free energy per volume that depends on the site populations is

$$\frac{F}{kT}=D\left(\ln\frac DN-1\right)+A\left(\ln\frac AN-1\right)+\frac{gA}{kT}+n\left(\ln\frac n{N_c}-1\right).$$

The first two terms are the mixing entropy of dilute atoms, and the last is the free energy of a nondegenerate electron gas. Neutrality requires $n=D-A$.

Transfer a small density $\delta$ from gallium to arsenic sites. Then

$$dA=\delta,\qquad dD=-\delta,\qquad dn=dD-dA=-2\delta.$$

One donor is lost and one acceptor is gained, so two electrons leave the band. Since the derivative of $c[\ln(c/c_0)-1]$ is $\ln(c/c_0)$, the condition $dF=0$ reads

$$-\ln\frac DN+\ln\frac AN+\frac g{kT}-2\ln\frac n{N_c}=0.$$

The site density $N$ cancels, and

$$\frac AD=\left(\frac n{N_c}\right)^2e^{-g/kT},\qquad n_0=N_c\,e^{g/2kT}. \tag{2}$$

This is the law (1). Each term of $F$ is convex or linear in the densities, and the constraints are linear, so the stationary point is the minimum.

The exponent 2 is the number of electrons consumed per transfer. A higher electron density makes the acceptor site more favourable, and this feedback limits the doping.

## 3. The equation for the electron density

From $D+A=S$ and $A=x^2D$,

$$D=\frac{S}{1+x^2},\qquad A=\frac{Sx^2}{1+x^2}. \tag{3}$$

Insert these into $n=D-A$ and divide by $n_0$:

$$x=s\,\frac{1-x^2}{1+x^2}. \tag{4}$$

Multiplication by $1+x^2$ gives $x+x^3=s-sx^2$, or

$$Q(x)=x^3+s x^2+x-s=0. \tag{5}$$

For $s>0$, $Q(0)=-s<0$ and $Q(1)=2>0$. The derivative $Q'(x)=3x^2+2sx+1$ is positive for $x\ge0$. There is therefore one positive root, and it lies between 0 and 1. Bisection on this interval cannot select a wrong root.

## 4. Proof of saturation

Solve (4) for the total silicon instead:

$$s=\frac{x(1+x^2)}{1-x^2}. \tag{6}$$

By the quotient rule, the numerator of $ds/dx$ is

$$(1+3x^2)(1-x^2)+2x(x+x^3)=1+4x^2-x^4.$$

Hence

$$\frac{dx}{ds}=\frac{(1-x^2)^2}{1+4x^2-x^4}. \tag{7}$$

For $0<x<1$ we have $x^4<x^2$, so the denominator is positive. The electron density therefore rises strictly with silicon content.

For the limit, write (6) as $1-x^2=x(1+x^2)/s$ and divide by $1+x$:

$$1-x=\frac1s\,\frac{x+x^3}{1+x}<\frac1s.$$

The inequality holds because $x^3<1$. Multiplying by $n_0$ gives an explicit bound,

$$0<n_0-n<\frac{n_0^2}{S}. \tag{8}$$

As $S$ grows at fixed $n_0$, the right side vanishes and $n\to n_0$. This proves the saturation in the model without holes.

The silicon itself does not stop entering the lattice. Adding and subtracting $D+A=S$ and $D-A=n$ gives

$$D=\frac{S+n}{2},\qquad A=\frac{S-n}{2}. \tag{9}$$

Once $n$ is nearly constant, each further pair of silicon atoms supplies one donor and one acceptor. The number of ionised impurities per electron is $S/n$, which then grows in proportion to $S$.

## 5. Dilute and heavily doped limits

**Dilute limit.** For small $x$, $(1-x^2)/(1+x^2)=1-2x^2+O(x^4)$. Equation (4) becomes $x=s-2sx^2+\dots$. Replacing $x$ by $s$ in the correction gives

$$x=s-2s^3+O(s^5),\qquad n\simeq S\left(1-\frac{2S^2}{n_0^2}\right). \tag{10}$$

Nearly every silicon atom is then a donor that supplies an electron.

**Heavily doped limit.** Put $x=1-\epsilon$ in (6). The numerator is

$$(1-\epsilon)(2-2\epsilon+\epsilon^2)=2-4\epsilon+3\epsilon^2-\epsilon^3,$$

and the denominator is $2\epsilon(1-\epsilon/2)$. Therefore

$$s=\frac1\epsilon\left(1-2\epsilon+\frac{3\epsilon^2}{2}+\dots\right)\left(1+\frac\epsilon2+\frac{\epsilon^2}{4}+\dots\right)=\frac1\epsilon-\frac32+\frac{3\epsilon}{4}+O(\epsilon^2).$$

Solving for $\epsilon$ by iteration yields

$$1-x=\frac1{s+3/2}+\frac{3}{4s^3}+O(s^{-4}). \tag{11}$$

The approach to the plateau is algebraic and slow. Equation (6) gives $s=0.833$ for $x=0.5$, $s=8.57$ for $x=0.9$, and $s=98.5$ for $x=0.99$.

## 6. Holes and the net doping after cooling

With holes present, neutrality is $n-p=D-A$. Creating electron-hole pairs at fixed site populations gives the usual equilibrium condition $np=n_i^2$. The site law is unchanged, since a transfer at fixed $p$ still removes two electrons. Thus

$$n-\frac{n_i^2}{n}=S\,\frac{1-x^2}{1+x^2}. \tag{12}$$

The left side increases with $n$ and the right side decreases, so there is at most one solution. Let $n_i<n_0$. At $n=n_i$ the left side is zero and the right side positive; at $n=n_0$ the left side is positive and the right side zero. The solution therefore lies between $n_i$ and $n_0$, and the left side is less than $n_0-n_i^2/n_0$ for every finite $S$. Dividing (12) by $S$ shows that $(1-x^2)/(1+x^2)\to0$. Hence

$$n\to n_0,\qquad D-A\to n_0-\frac{n_i^2}{n_0}. \tag{13}$$

If $n_i>n_0$, both signs reverse. The solution lies between $n_0$ and $n_i$, the limits (13) remain valid, and the net doping is negative: the crystal is p-type. If $n_i=n_0$, the sites are equally populated at any $S$ and the net doping is zero. An n-type plateau thus requires $n_i<n_0$ at the anneal temperature.

After cooling, $D-A$ equals the electron density if the sites remain frozen, the donors remain ionised, and thermally generated holes are negligible.

## 7. Which changes preserve the plateau

**Another ratio law.** Suppose $A/D=r(n)$, where $r$ is continuous, increases with $n$, and equals one at $n_0$. Neutrality without holes gives $n=S(1-r)/(1+r)$. A positive $n$ requires $r<1$, hence $n<n_0$. Then $(1-r)/(1+r)=n/S<n_0/S\to0$, so $r\to1$ and $n\to n_0$. The square in (1) fixes the shape of the curve; the condition $r(n_0)=1$ fixes its limit.

This covers degenerate electrons. Let $\eta$ be the Fermi energy above the band edge divided by $kT$. In the variation of Section 2, $\ln(n/N_c)$ is replaced by $\eta$, so $A/D=e^{2(\eta-\eta_0)}$ with $\eta_0=g/2kT$. Since $n$ increases with $\eta$, the plateau is the density at $\eta_0$. The expression for $n_0$ in (2) no longer applies, but the saturation does.

**Neutral pairs.** A donor and an acceptor on neighbouring sites can bind with energy $E_b$. Each gallium site has four arsenic neighbours, so the pair density in the dilute limit is

$$P=K D A,\qquad K=\frac4N e^{E_b/kT}.$$

Here $D$ and $A$ count isolated atoms. Pairs are neutral, so $n=D-A$ still holds and $D=n/(1-x^2)$. The total silicon is

$$S=D+A+2P=D(1+x^2)+2Kx^2D^2. \tag{14}$$

Since $D=n_0x/(1-x^2)$ increases with $x$, so does $S$, and it diverges only as $x\to1$. The plateau remains $n_0$. At a given $S$ the extra positive term demands a smaller $x$, so pairing delays saturation. Close to the plateau, where $x\simeq1$, and for $KD\gg1$, (14) gives $D\simeq\sqrt{S/2K}$, and the distance from the plateau becomes

$$1-x\simeq\frac{n_0}{2D}\simeq n_0\sqrt{\frac{K}{2S}},$$

which falls more slowly than the $1/S$ of (11).

**Vacancy complexes.** A donor silicon atom can bind a gallium vacancy. If the vacancy has charge $-3e$, its density at fixed activity scales as $n^3$, and the complex has charge $-2e$ and density $cDx^3$, with constant $c$. Neglecting isolated vacancies and holes,

$$S=D(1+x^2+cx^3),\qquad n=D(1-x^2-2cx^3).$$

A positive $n$ requires $x<1$, so $D>S/(2+c)$ diverges with $S$ while $n$ stays bounded. The bracket in $n$ must vanish, and the plateau $x_v$ obeys

$$1-x_v^2-2cx_v^3=0. \tag{15}$$

For $c>0$ this lies below one. Writing $x_v=1-\epsilon$ with small $c$ gives $2\epsilon-2c=0$ to first order, or $x_v\simeq1-c$. These complexes do shift the plateau, because their negative charge grows in proportion to the silicon donors.

## 8. Implementation

For the basic model, solve (5) by a bracketed method on $[0,1]$, set $n=n_0x$, and obtain $D$ and $A$ from (3). Taking $n$ from the root avoids subtracting two nearly equal site densities at high doping, and using (3) avoids the difference $S-n$ in the dilute limit. With holes, solve (12) between the smaller and the larger of $n_i$ and $n_0$, and report $n-n_i^2/n$ as the net doping.

The parameter $n_0$ can be obtained from one known pair $(S,n)$ when holes and complexes are negligible. Equation (9) gives $x^2=A/D=(S-n)/(S+n)$, hence

$$n_0=n\sqrt{\frac{S+n}{S-n}}. \tag{16}$$

This is ill-conditioned when $n$ is close to $S$, since a small error in $S-n$ then changes $n_0$ strongly. A value of $n_0$ belongs to one anneal temperature and one arsenic activity. The fitted value also drifts with $S$: the Coulomb attraction estimated in Section 9 raises it, while pairs and vacancy complexes lower it, and the net direction in a real crystal depends on how many complexes form. It should therefore not be carried over to a very different silicon density.

## 9. Worked example: an anneal at 850 °C

Take $n_0=2\times10^{18}\ \mathrm{cm^{-3}}$, a round value of the order found in silicon-doped GaAs. At $T=1123$ K, $kT=0.0968$ eV. For a total silicon density of $10^{19}\ \mathrm{cm^{-3}}$, $s=5$ and the root of (5) is $x=0.8434$. Indeed,

$$0.600+5(0.7113)+0.843-5\simeq0.$$

With $x^2=0.7113$, (3) gives $D=10/1.7113=5.843$ and $A=4.157$, in units of $10^{18}\ \mathrm{cm^{-3}}$. Their difference is $n=1.69$, so 17% of the silicon appears as free electrons. The same calculation at other densities gives:

| $S$ ($10^{18}\ \mathrm{cm^{-3}}$) | $n$ ($10^{18}\ \mathrm{cm^{-3}}$) | $n/S$ (%) | $S/n$ |
|---:|---:|---:|---:|
| 0.1 | 0.0995 | 99.5 | 1.00 |
| 1 | 0.752 | 75.2 | 1.33 |
| 10 | 1.69 | 16.9 | 5.93 |
| 100 | 1.96 | 1.96 | 51.0 |

Between the last two rows the silicon increases tenfold and the electron density by 16%. At $S=10^{20}\ \mathrm{cm^{-3}}$ there are 51 ionised impurities per electron.

### Size of the neglected effects

The band parameters are rough: conduction valleys $\Gamma$, L and X with density-of-states masses 0.067, 0.56 and 0.85 electron masses, the upper two lying 0.28 and 0.45 eV above $\Gamma$; a hole mass of 0.53; and a gap of 1.005 eV at the anneal. They give $N_c=8.74\times10^{18}\ \mathrm{cm^{-3}}$. Equation (2) then yields $g=2(0.0968)\ln(2/8.74)=-0.285$ eV. The valley offsets are close to room-temperature values. With offsets of about 0.235 and 0.54 eV, more appropriate to the anneal, $N_c$ would be about $1.04\times10^{19}\ \mathrm{cm^{-3}}$, $g$ about $-0.32$ eV, and the intrinsic density given below about 9% higher.

The intrinsic density is $1.4\times10^{17}\ \mathrm{cm^{-3}}$, and the net plateau (13) is $1.99\times10^{18}\ \mathrm{cm^{-3}}$, about 0.5% below $n_0$. In the first row of the table above, $n_i$ exceeds $S$, so holes are not negligible during the anneal. Equation (12) then gives an anneal electron density of about $2.0\times10^{17}\ \mathrm{cm^{-3}}$, but a net doping of $9.8\times10^{16}\ \mathrm{cm^{-3}}$, close to the listed value. That row should therefore be read as the net doping after cooling. With $n_0$ held fixed, degeneracy raises $n$ by 0.7% at $S=10^{18}\ \mathrm{cm^{-3}}$ and by less at the two higher densities.

For pairs, the Coulomb energy of two point charges at the nearest-neighbour distance, with relative permittivity 12.9, is 0.456 eV. This rough estimate gives $K=2.0\times10^{-20}\ \mathrm{cm^3}$. At $S=10^{20}\ \mathrm{cm^{-3}}$, $n$ falls from 1.96 to $1.94\times10^{18}\ \mathrm{cm^{-3}}$. Then $x=0.969$, and $D=n/(1-x^2)\simeq32$ and $A\simeq30$, in units of $10^{18}\ \mathrm{cm^{-3}}$. The remaining 38% or so of the silicon is paired, yet the electron density changes by only 1.2%. These figures use the binding of bare charges and the room-temperature permittivity; a higher value of about 15 at the anneal would lower the paired share to about 27% and the change in electron density to about 0.7%. At this density the other ions screen the attraction; a rough Debye–Hückel estimate lowers the paired share to about 20 to 25% and the change in electron density to about 0.5%.

The Coulomb attraction between electrons and ions is a larger omission. It lowers the free energy of the electrons by an amount that grows with $S$, and so raises the density at which the two sites balance. With the dilute value of $n_0$ held fixed, a second-order estimate with mutually screened ions raises $n$ by about 15% at $S=10^{19}\ \mathrm{cm^{-3}}$ and by about 40% at $10^{20}\ \mathrm{cm^{-3}}$. The estimate is rough at the higher density. It shows that a strictly flat plateau belongs to the ideal model, and that the tabulated densities at high $S$ are uncertain by tens of percent for a real crystal.

Vacancy complexes with the illustrative value $c=0.05$ lower the plateau to $0.955\,n_0$, or $1.91\times10^{18}\ \mathrm{cm^{-3}}$. The value of $c$ is chosen, not derived.

### An implanted layer

Apply the local result to a Gaussian silicon profile with mean depth 85 nm and straggle $\sigma=44$ nm. Its peak density is the dose divided by $\sqrt{2\pi}\,\sigma$. For a dose of $10^{14}\ \mathrm{cm^{-2}}$ this is

$$\frac{10^{14}}{2.507\times4.4\times10^{-6}}=9.07\times10^{18}\ \mathrm{cm^{-3}}.$$

Solving (5) at each depth and integrating from the surface inward gives the sheet electron density. Activation is the ratio of this density to the full dose, including the small part of the Gaussian that falls outside the crystal.

| Dose ($\mathrm{cm^{-2}}$) | Peak $n$ ($10^{18}\ \mathrm{cm^{-3}}$) | Sheet $n$ ($\mathrm{cm^{-2}}$) | Activation (%) |
|---:|---:|---:|---:|
| $10^{13}$ | 0.71 | $8.3\times10^{12}$ | 83 |
| $10^{14}$ | 1.66 | $2.7\times10^{13}$ | 27 |
| $10^{15}$ | 1.96 | $4.0\times10^{13}$ | 4.0 |

The sheet density keeps rising after the peak has nearly saturated, because the saturated region widens. At the highest dose the peak silicon density is $9.07\times10^{19}\ \mathrm{cm^{-3}}$. The density $n_0/2$ is reached where $S=1.67\times10^{18}\ \mathrm{cm^{-3}}$, at a distance $\sigma\sqrt{2\ln(90.7/1.67)}\simeq124$ nm below the peak. On the other side the region extends to the surface. Its width is about $85+124=209$ nm, and $n_0$ times this width is $4.2\times10^{13}\ \mathrm{cm^{-2}}$, close to the integrated value.

Local neutrality needs a screening length well below $\sigma$. Carrier diffusion creates a potential of order $kT/e$ across $\sigma$, and by Poisson's equation a relative charge imbalance of order $(\lambda/\sigma)^2$, where $\lambda$ is the Debye length. At $n_0$ and the anneal temperature, $\lambda=5.9$ nm and this ratio is 0.018. The approximation is worse in the dilute tails. With flat bands at the surface during the anneal, solving Poisson's equation changes the net sheet doping by less than 1% at each of the three doses. If the surface were then depleted to the intrinsic density, fewer silicon atoms near it would become acceptors, and the net sheet doping at the highest dose would be about 15% larger.

At room temperature, a surface barrier of 0.7 V empties part of the layer. The depletion width $w$ follows from $(e/\varepsilon)\int_0^w z\,n(z)\,dz=0.7$ V, where $\varepsilon$ is the permittivity. For the three doses in order, the depleted sheet densities are $1.7$, $3.3$ and $4.3\times10^{12}\ \mathrm{cm^{-2}}$, or 20%, 12% and 11% of the sheet density. For these parameters, this exceeds the changes in sheet density caused by holes, pairs or vacancy complexes, which stay below 4%. It does not exceed the Coulomb correction at high dose: the rough estimate above raises the sheet density by about 2%, 11% and 27% at the three doses, so the last two rows of the table carry an uncertainty of that size. The peak electron densities lie far above the rough Mott density of $1.5\times10^{16}\ \mathrm{cm^{-3}}$ for uncompensated material, which supports full ionisation after cooling at the lowest dose. At the two higher doses donors and acceptors largely compensate, and their fluctuating potential is comparable with the Fermi energy of about 0.08 eV: roughly 0.05 to 0.1 eV if the ions keep the correlated positions of the anneal, and more if they are placed at random. Some electrons may then be localised, so full ionisation is an assumption there.

### Relation to real layers

An electron density limited to the low $10^{18}\ \mathrm{cm^{-3}}$ range is typical of heavily silicon-implanted GaAs, but the value depends on the anneal, the surface protection and the arsenic supply. The dose of $10^{15}\ \mathrm{cm^{-2}}$ is high for device layers and serves to display the limit. Real implants can retain damage, form vacancy complexes, precipitate silicon, or cool before site equilibrium is reached; silicon can also diffuse. Of these, only vacancy complexes are sized here: for $c=0.05$ they lower the plateau by 4.5%. A measured plateau alone cannot separate a smaller $n_0$ from a larger $c$, since to first order in $c$ it fixes only $n_0(1-c)$.

The numerical output below lists the values of the basic model, the implant table, and the corrections for holes, degeneracy, pairs and vacancy complexes. The estimates of the alternative valley offsets, higher permittivity, screened pairing, corrections to the sheet density, Coulomb attraction, surface depletion during the anneal, charge imbalance in the sheet doping and the fluctuating potential are separate and are not listed there.

## Computed values

```
Densities in 1e18 cm^-3 unless a unit is given
anneal temperature = 1123.15 K, kT = 0.0968 eV
chosen saturation density n0 = 2.00
masses/m_e: Gamma 0.067, L 0.56, X 0.85, hole 0.53
valley offsets: L 0.28 eV, X 0.45 eV
band gap at anneal = 1.005 eV
effective Nc = 8.74, Nv = 70.1
transfer free energy g = -0.285 eV
total Si for n = 0.5 n0: s = 0.833, S = 1.67
total Si for n = 0.9 n0: s = 8.574, S = 17.15
total Si for n = 0.99 n0: s = 98.507, S = 197.01
Ideal model: S, n, D, A, activation n/S (%), Si ions per electron
     0.1   0.0995   0.0998   0.0002   99.51    1.00
     1.0   0.7522   0.8761   0.1239   75.22    1.33
     2.0   1.0874   1.5437   0.4563   54.37    1.84
    10.0   1.6868   5.8434   4.1566   16.87    5.93
   100.0   1.9612  50.9806  49.0194    1.96   50.99
intrinsic density ni = 0.1375
net plateau n0 - ni^2/n0 = 1.9905
pair binding = 0.456 eV, pair constant = 2.01e-20 cm^3
Corrections: S, ideal n, net with holes, degenerate n, n with pairs
     1.0   0.7522   0.7431   0.7571   0.7501
    10.0   1.6868   1.6773   1.6930   1.6649
   100.0   1.9612   1.9517   1.9622   1.9382
vacancy complexes c = 0.05: plateau = 0.9554 n0 = 1.911
implant range = 85 nm, straggle = 44 nm
Implants: dose (cm^-2), peak Si, peak n, sheet n (cm^-2),
  activation (%), depletion width (nm), depleted sheet (cm^-2)
  1e+13   0.907  0.7058 8.296e+12  82.96   49.2 1.67e+12
  1e+14   9.067  1.6616 2.674e+13  26.74   28.2 3.32e+12
  1e+15  90.669  1.9573 4.011e+13   4.01   23.2 4.26e+12
surface barrier = 0.7 V, relative permittivity = 12.9
Debye length at n0 and anneal = 5.87 nm, (Debye/straggle)^2 = 0.0178
donor Bohr radius = 10.19 nm, Mott density = 1.48e+16 cm^-3
```
